# Dielectric function of a two-band insulator from a vector-potential step: a program that tests the result

```python
"""Dielectric function of a two-band insulator from a small vector-potential step.

Result under test (Hartree atomic units, electron charge -1, E = -dA/dt):
  A(t) = A0*theta(t),  sigma(z) = -(1/A0) * integral_0^inf J(t) exp(i z t) dt,
  eps(z) = 1 + 4 pi i sigma(z)/z
         = 1 + (16 pi/V) * < |v_cv|^2 / (D_k (D_k^2 - z^2)) >,  z = omega + i eta.
J: current density; V: cell volume; v_cv: interband element of dH/dk;
D_k: vertical band separation; < >: average over the Brillouin zone.
Model: parallel chains, two orbitals per cell at 0 and BOND, site energies
+SITE and -SITE, hoppings -T1 (inside the cell) and -T2 (between cells).
WEIGHT below is the sum-rule weight -J(0+)/A0.
"""
import numpy as np
from scipy import constants as sc

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
HARTREE_J = sc.physical_constants["Hartree energy"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
LIGHT_SPEED = 1 / sc.fine_structure
CELL, BOND, AREA = 4.6, 2.2, 60.0
T1, T2, SITE = 0.11, 0.08, 0.02
VOLUME = CELL * AREA
KICK, STRONG_KICK = 1e-4, 1e-3
ETA, DT, STEPS, NK = 0.004, 0.5, 6000, 800


def k_grid(n):
    return 2 * np.pi / CELL * ((np.arange(n) + 0.5) / n - 0.5)


def bloch(k, order=0, bond=BOND, site=SITE):
    """Bloch Hamiltonian (order 0) or its k derivative of the given order."""
    rest = CELL - bond
    f = -(T1 * (1j * bond) ** order * np.exp(1j * k * bond)
          + T2 * (-1j * rest) ** order * np.exp(-1j * k * rest))
    h = np.zeros((len(k), 2, 2), complex)
    h[:, 0, 1], h[:, 1, 0] = f, f.conj()
    if order == 0:
        h[:, 0, 0], h[:, 1, 1] = site, -site
    return h


def transitions(k, bond=BOND):
    """Band separation, |v_cv|^2 and valence expectation of d2H/dk2."""
    energy, vec = np.linalg.eigh(bloch(k, bond=bond))
    val, con = vec[:, :, 0], vec[:, :, 1]
    v = np.einsum("ki,kij,kj->k", con.conj(), bloch(k, 1, bond), val)
    m = np.einsum("ki,kij,kj->k", val.conj(), bloch(k, 2, bond), val).real
    return energy[:, 1] - energy[:, 0], abs(v) ** 2, m


def kubo(z, bond=BOND, n=6001):
    sep, v2, _ = transitions(k_grid(n), bond)
    z = np.atleast_1d(z)[:, None]
    return 1 + 16 * np.pi / VOLUME * np.mean(v2 / (sep * (sep**2 - z**2)), axis=1)


def propagate(a0, steps, nk=NK, site=SITE):
    """Current after the step; second row leaves out the diamagnetic part."""
    k = k_grid(nk)
    state = np.linalg.eigh(bloch(k, site=site))[1][:, :, 0]
    energy, vec = np.linalg.eigh(bloch(k + a0, site=site))
    u = np.einsum("kin,kn,kjn->kij", vec, np.exp(-1j * energy * DT), vec.conj())
    u00, u01, u10, u11 = (u[:, i, j].copy() for i in (0, 1) for j in (0, 1))
    slope_full = bloch(k + a0, 1, site=site)[:, 0, 1].copy()
    slope_bare = bloch(k, 1, site=site)[:, 0, 1].copy()
    c0, c1 = state[:, 0].copy(), state[:, 1].copy()
    current = np.empty((2, steps + 1))
    for n in range(steps + 1):
        coherence = c0.conj() * c1
        current[0, n] = np.dot(coherence, slope_full).real
        current[1, n] = np.dot(coherence, slope_bare).real
        c0, c1 = u00 * c0 + u01 * c1, u10 * c0 + u11 * c1
    return -4 / (VOLUME * nk) * current


def residual_current(a0):
    """Constant current carried by the band populations left by the step."""
    k = k_grid(NK)
    state = np.linalg.eigh(bloch(k))[1][:, :, 0]
    vec = np.linalg.eigh(bloch(k + a0))[1]
    population = abs(np.einsum("kin,ki->kn", vec.conj(), state)) ** 2
    velocity = np.einsum("kin,kij,kjn->kn", vec.conj(), bloch(k + a0, 1), vec).real
    return -2 / VOLUME * np.mean(np.sum(population * velocity, axis=1))


def conductivity(current, a0, omega):
    t = DT * np.arange(len(current))
    w = np.full(len(t), DT)
    w[0] = w[-1] = DT / 2
    z = np.atleast_1d(omega) + 1j * ETA
    return -(np.exp(1j * np.outer(z, t)) @ (w * current)) / a0


def eps_raw(current, a0, omega):
    z = np.atleast_1d(omega) + 1j * ETA
    return 1 + 4j * np.pi * conductivity(current, a0, omega) / z


def open_chain_polarizability(cells, field=1e-5):
    """Static polarizability of a finite chain, no Bloch phases used."""
    x = np.repeat(CELL * np.arange(cells), 2) + np.tile([0, BOND], cells)
    x = x - x.mean()
    hop = np.tile([-T1, -T2], cells)[:-1]
    h0 = np.diag(np.tile([SITE, -SITE], cells)) + np.diag(hop, 1) + np.diag(hop, -1)
    dipole = []
    for f in (field, -field):
        occ = np.linalg.eigh(h0 + np.diag(f * x))[1][:, :cells]
        dipole.append(-2 * np.sum(x[:, None] * occ**2))
    return (dipole[0] - dipole[1]) / (2 * field)


# Derivatives of the Hamiltonian against finite differences.
k = k_grid(NK)
h = 1e-4
for order in (0, 1):
    numeric = (bloch(k + h, order) - bloch(k - h, order)) / (2 * h)
    assert np.max(abs(numeric - bloch(k, order + 1))) < 1e-7

# Sum rule and initial current.
sep, v2, mass_term = transitions(k)
gap = 2 * np.hypot(SITE, T1 - T2)
assert abs(transitions(k_grid(6001))[0].min() - gap) < 1e-6
plus, minus = propagate(KICK, STEPS), propagate(-KICK, STEPS)
odd = (plus - minus) / 2
WEIGHT = -odd[0, 0] / KICK
weight_dia = 2 / VOLUME * np.mean(mass_term)
weight_para = 2 / VOLUME * np.mean(2 * v2 / sep)
assert abs(weight_dia / weight_para - 1) < 1e-8
assert abs(WEIGHT / weight_dia - 1) < 1e-3

# Time-domain linear formula; orders of the odd and even errors in the kick.
short = 1000
times = DT * np.arange(short + 1)
linear = -2 / VOLUME * np.mean(2 * v2 / sep * np.cos(np.outer(times, sep)), axis=1)
error_main = np.max(abs(odd[0, :short + 1] / KICK - linear)) / WEIGHT
assert error_main < 1e-3
odd_error, even_size = [], []
for a0 in (0.005, 0.01):
    jp, jm = propagate(a0, short)[0], propagate(-a0, short)[0]
    odd_error.append(np.max(abs((jp - jm) / (2 * a0) - linear)) / WEIGHT)
    even_size.append(np.max(abs(jp + jm)) / 2)
odd_ratio = odd_error[1] / odd_error[0]
even_ratio = even_size[1] / even_size[0]
assert abs(odd_ratio - 4) < 0.2 and abs(even_ratio - 4) < 0.2
even_main = np.max(abs(plus[0] + minus[0])) / 2 / (KICK * WEIGHT)
symmetric = propagate(0.01, short, site=0)[0] + propagate(-0.01, short, site=0)[0]
even_symmetric = np.max(abs(symmetric)) / 2 / (0.01 * WEIGHT)
assert even_symmetric < 1e-9 < even_main

# Spectrum: trapezoid bias, then comparison with Kubo on another k grid.
omega = np.linspace(0, 0.5, 251)
raw = eps_raw(odd[0], KICK, omega)
reference = kubo(omega + 1j * ETA)
bias = np.pi * WEIGHT * DT**2 / 3
high = omega > 0.45
bias_seen = np.mean((raw - reference)[high].real)
assert abs(bias_seen / bias - 1) < 0.1
spectrum = raw - bias
worst = np.max(abs(spectrum - reference))
assert worst < 1e-3 * np.max(abs(reference))
peak = omega[np.argmax(spectrum.imag)]
assert abs(peak - gap) < ETA

# Stronger kick: excited carriers leave a constant current that spoils low omega.
# The tolerance allows for the separate second-order change of the interband part.
strong = (propagate(STRONG_KICK, STEPS)[0] - propagate(-STRONG_KICK, STEPS)[0]) / 2
strong_error = (eps_raw(strong, STRONG_KICK, 0.0)[0] - bias - reference[0]).real
carrier_current = (residual_current(STRONG_KICK) - residual_current(-STRONG_KICK)) / 2
carrier_error = 4 * np.pi * carrier_current / (STRONG_KICK * (1j * ETA) ** 2).real
assert abs(strong_error / carrier_error - 1) < 0.1

# Static limit against an open chain in a static field; role of positions.
eps_static = kubo(0.0)[0].real
alpha_cell = (open_chain_polarizability(120) - open_chain_polarizability(60)) / 60
eps_chain = 1 + 4 * np.pi * alpha_cell / VOLUME
assert abs(eps_chain / eps_static - 1) < 1e-3
eps_no_position = kubo(0.0, bond=0.0)[0].real
assert abs(eps_no_position / eps_chain - 1) > 0.1

# Two faults of the transform, seen below the gap.
probe = 0.02
z_probe = probe + 1j * ETA
eps_good = eps_raw(odd[0], KICK, probe)[0] - bias
eps_real_division = 1 + 4j * np.pi * conductivity(odd[0], KICK, probe)[0] / probe
assert eps_real_division.imag > 4 * eps_good.imag
eps_no_dia = eps_raw(odd[1], KICK, probe)[0]
eps_no_dia_formula = kubo(z_probe)[0] + 4 * np.pi * WEIGHT / z_probe**2
assert abs(eps_no_dia / eps_no_dia_formula - 1) < 0.01

# Revival of the current on a coarse k grid.
coarse_n = 120
fine_k = k_grid(20001)
max_slope = np.max(abs(np.gradient(transitions(fine_k)[0], fine_k)))
revival = coarse_n * CELL / max_slope
coarse = propagate(KICK, int(1.5 * revival / DT), nk=coarse_n)[0]
difference = abs(coarse - plus[0, :len(coarse)]) / (KICK * WEIGHT)
t_coarse = DT * np.arange(len(coarse))
early = difference[t_coarse < 0.6 * revival].max()
late = difference[t_coarse > revival].max()
assert early < 1e-3 and late > 0.02
revival_main = NK * CELL / max_slope
assert revival_main > STEPS * DT

# Penetration depth (intensity falls by e) of 532 nm light, field along chains.
laser = sc.h * sc.c / 532e-9 / HARTREE_J
eps_laser = eps_raw(odd[0], KICK, laser)[0] - bias
eps_laser_kubo = kubo(laser + 1j * ETA)[0]
depth, depth_kubo = (LIGHT_SPEED / (2 * laser * np.sqrt(e).imag) * BOHR_NM
                     for e in (eps_laser, eps_laser_kubo))
assert abs(depth / depth_kubo - 1) < 2e-3

# Rough sizes of neglected effects; the inputs here are rough typical values.
edge = np.argmin(sep)
edge_dipole = np.sqrt(v2[edge]) / sep[edge]
attraction_ev = HARTREE_EV / (eps_static * edge_dipole)
interchain_ev = 0.1
shift = 2 * interchain_ev / HARTREE_EV
gap_low, gap_high = (2 * np.hypot(SITE, T1 - T2 + s) * HARTREE_EV
                     for s in (-shift, shift))
stretch_ev, coupling_ev_per_angstrom, group_mass_u = 0.18, 4.0, 13.0
reduced_mass = group_mass_u / 2 * sc.atomic_mass / sc.m_e
bond_rms = np.sqrt(1 / (2 * reduced_mass * stretch_ev / HARTREE_EV))
hopping_rms_ev = coupling_ev_per_angstrom * bond_rms * BOHR_NM * 10
valence_electrons, mean_excitation = 10, 0.5
n_eff = WEIGHT * VOLUME
eps_background = (4 * np.pi * (valence_electrons - n_eff)
                  / (VOLUME * mean_excitation**2))
kt_ev = sc.k * 300 / sc.e
thermal = np.exp(-gap * HARTREE_EV / (2 * kt_ev))

print(f"cell {CELL} bohr, bond {BOND} bohr, area {AREA} bohr^2")
print(f"t1 {T1}, t2 {T2}, site energy {SITE} hartree")
print(f"kick A0 {KICK} a.u., damping eta {ETA} hartree")
print(f"time step {DT} a.u., steps {STEPS}, total {STEPS*DT:.0f} a.u.")
print(f"k points {NK}; damping factor at end {np.exp(-ETA*STEPS*DT):.2e}")
print(f"gap {gap:.5f} hartree = {gap*HARTREE_EV:.3f} eV")
print(f"weight D from J(0+) {WEIGHT:.6f} a.u.")
print(f"weight D, diamagnetic average {weight_dia:.6f} a.u.")
print(f"weight D, interband sum {weight_para:.6f} a.u.")
print("omega(hartree) omega(eV) | real time Re, Im | Kubo Re, Im")
for w in (0.0, 0.04, 0.074, 0.1, 0.2, 0.4):
    i = np.argmin(abs(omega - w))
    a, b = spectrum[i], reference[i]
    print(f"{omega[i]:.3f} {omega[i]*HARTREE_EV:.3f} | {a.real:.4f} {a.imag:.4f}"
          f" | {b.real:.4f} {b.imag:.4f}")
print(f"largest |eps difference| on 0-0.5 hartree {worst:.2e}")
print(f"largest |eps| on that range {np.max(abs(reference)):.3f}")
print(f"absorption peak {peak:.3f} hartree = {peak*HARTREE_EV:.3f} eV")
print(f"trapezoid bias: formula {bias:.3e}, seen {bias_seen:.3e}")
print(f"kick {STRONG_KICK}: eps error at omega=0 {strong_error:.4f}")
print(f"  predicted from residual carrier current {carrier_error:.4f}")
print(f"static eps: Kubo eta=0 {eps_static:.4f}, open chain {eps_chain:.4f}")
print(f"static eps with bond position dropped {eps_no_position:.4f}")
print(f"odd-current error / (A0 D) at main kick {error_main:.2e}")
print(f"odd relative error, A0=0.005 and 0.01: {odd_error[0]:.2e} {odd_error[1]:.2e}")
print(f"error ratio on doubling A0: odd {odd_ratio:.3f}")
print(f"even current ratio on doubling A0: {even_ratio:.3f}")
print(f"even current / (A0 D) at main kick {even_main:.2e}")
print(f"same with site energy 0, A0=0.01: {even_symmetric:.1e}")
print(f"at {probe} hartree: Im eps, division by z {eps_good.imag:.4f}")
print(f"  Im eps, division by omega {eps_real_division.imag:.4f}")
print(f"  Re eps correct {eps_good.real:.3f}")
print(f"  Re eps without diamagnetic part {eps_no_dia.real:.2f}")
print(f"  same from added 4 pi D/z^2 {eps_no_dia_formula.real:.2f}")
print(f"largest slope of band separation {max_slope:.4f} a.u.")
print(f"revival time: {coarse_n} k points {revival:.0f} a.u.")
print(f"revival time: {NK} k points {revival_main:.0f} a.u.")
print(f"coarse-grid error/(A0 D): before 0.6 revival {early:.1e}")
print(f"coarse-grid error/(A0 D): after revival {late:.3f}")
print(f"532 nm photon {laser:.5f} hartree = {laser*HARTREE_EV:.3f} eV")
print(f"eps at 532 nm: {eps_laser.real:.3f} + {eps_laser.imag:.3f} i")
print(f"penetration depth {depth:.2f} nm, from Kubo {depth_kubo:.2f} nm")
print(f"edge dipole length {edge_dipole:.2f} bohr")
print(f"neglected: electron-hole attraction, too low as axial eps replaces transverse, {attraction_ev:.2f} eV")
print(f"neglected: interchain hopping {interchain_ev} eV (rough input)")
print(f"  gap range when it joins unlike orbitals only {gap_low:.2f} to {gap_high:.2f} eV")
print(f"rough inputs: stretch {stretch_ev} eV, CH mass {group_mass_u} u")
print(f"  hopping-bond coupling {coupling_ev_per_angstrom} eV/angstrom")
print(f"neglected: zero-point hopping spread for an isolated CH pair {hopping_rms_ev:.2f} eV")
print(f"  against t1-t2 = {(T1-T2)*HARTREE_EV:.2f} eV")
print(f"effective electrons per cell in model {n_eff:.3f}")
print(f"rough inputs: {valence_electrons} valence electrons, {mean_excitation} hartree")
print(f"neglected: background added to static eps {eps_background:.2f}")
print(f"neglected: thermal factor exp(-gap/2kT), 300 K {thermal:.1e}")
print("all tests passed")
```

Output:

```
cell 4.6 bohr, bond 2.2 bohr, area 60.0 bohr^2
t1 0.11, t2 0.08, site energy 0.02 hartree
kick A0 0.0001 a.u., damping eta 0.004 hartree
time step 0.5 a.u., steps 6000, total 3000 a.u.
k points 800; damping factor at end 6.14e-06
gap 0.07211 hartree = 1.962 eV
weight D from J(0+) 0.004534 a.u.
weight D, diamagnetic average 0.004534 a.u.
weight D, interband sum 0.004534 a.u.
omega(hartree) omega(eV) | real time Re, Im | Kubo Re, Im
0.000 0.000 | 8.4207 0.0000 | 8.4200 0.0000
0.040 1.088 | 10.8555 0.6763 | 10.8555 0.6763
0.074 2.014 | 11.3520 36.8606 | 11.3520 36.8607
0.100 2.721 | -7.1194 7.5994 | -7.1194 7.5994
0.200 5.442 | -0.7599 0.3874 | -0.7599 0.3874
0.400 10.885 | 0.5933 0.0119 | 0.5933 0.0119
largest |eps difference| on 0-0.5 hartree 6.40e-04
largest |eps| on that range 39.780
absorption peak 0.074 hartree = 2.014 eV
trapezoid bias: formula 1.187e-03, seen 1.188e-03
kick 0.001: eps error at omega=0 0.0669
  predicted from residual carrier current 0.0672
static eps: Kubo eta=0 8.4383, open chain 8.4383
static eps with bond position dropped 6.0193
odd-current error / (A0 D) at main kick 4.62e-07
odd relative error, A0=0.005 and 0.01: 1.15e-03 4.61e-03
error ratio on doubling A0: odd 3.990
even current ratio on doubling A0: 3.999
even current / (A0 D) at main kick 5.35e-06
same with site energy 0, A0=0.01: 2.5e-14
at 0.02 hartree: Im eps, division by z 0.2090
  Im eps, division by omega 1.7896
  Re eps correct 8.902
  Re eps without diamagnetic part 135.33
  same from added 4 pi D/z^2 135.33
largest slope of band separation 0.7130 a.u.
revival time: 120 k points 774 a.u.
revival time: 800 k points 5161 a.u.
coarse-grid error/(A0 D): before 0.6 revival 7.6e-11
coarse-grid error/(A0 D): after revival 0.214
532 nm photon 0.08565 hartree = 2.331 eV
eps at 532 nm: -8.439 + 16.967 i
penetration depth 11.44 nm, from Kubo 11.44 nm
edge dipole length 6.02 bohr
neglected: electron-hole attraction, too low as axial eps replaces transverse, 0.54 eV
neglected: interchain hopping 0.1 eV (rough input)
  gap range when it joins unlike orbitals only 1.64 to 2.31 eV
rough inputs: stretch 0.18 eV, CH mass 13.0 u
  hopping-bond coupling 4.0 eV/angstrom
neglected: zero-point hopping spread for an isolated CH pair 0.17 eV
  against t1-t2 = 0.82 eV
effective electrons per cell in model 1.251
rough inputs: 10 valence electrons, 0.5 hartree
neglected: background added to static eps 1.59
neglected: thermal factor exp(-gap/2kT), 300 K 3.3e-17
all tests passed
```
